Dear colleague,

The valence subbands of your strained InGaAsP well follow from a 4×4 matrix of differential operators. For a fixed in-plane wavevector this matrix splits into two 2×2 blocks. Below I derive the split and the two conditions behind it: one for the blocks to separate, one for them to be degenerate.

## 1. Premises and conventions

1. Energies are hole energies, counted positive going into the valence band. The growth axis is $z\parallel[001]$, and $k_z=-i\,d/dz$ acts on the envelopes.
2. Only the $J=3/2$ bands are kept. In a uniform unstrained crystal their Hamiltonian is Luttinger's, with $m_0$ the free electron mass and $\{A,B\}=(AB+BA)/2$:

$$H_L=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)\mathbf k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big].$$

3. The strain is biaxial: $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_\parallel$, with no shear. It adds to the hole energy

$$H_\varepsilon=-a_v\,\mathrm{Tr}\,\varepsilon+b\sum_i\big(J_i^2-\tfrac54\big)\varepsilon_{ii}.$$

4. The structure varies along $z$ alone, so $k_x$ and $k_y$ are numbers. Write $k_x=k\cos\varphi$, $k_y=k\sin\varphi$. A scalar potential $V(z)$ acts equally on all four components.
5. The parameters $\gamma_2,\gamma_3$ are positive. Where the $\gamma_i$ depend on $z$, the products are ordered symmetrically: $\gamma k_z^2\to k_z\gamma k_z$ and $\gamma k_z\to\frac12(\gamma k_z+k_z\gamma)$.

## 2. The 4×4 matrix

Take the basis $|3/2\rangle,|1/2\rangle,|-1/2\rangle,|-3/2\rangle$ of $J_z$, with the standard phases in which $J_x$ is real and $J_+=J_x+iJ_y$ has the elements $\sqrt3,\,2,\,\sqrt3$.

*Diagonal.* For $|m_J|=3/2$ we have $\langle J_z^2\rangle=9/4$. Since $\mathbf J^2=15/4$, it follows that $\langle J_x^2\rangle=\langle J_y^2\rangle=3/4$. The bracket of $H_L$ becomes $\gamma_1(k^2+k_z^2)+\gamma_2(k^2-2k_z^2)$. For $|m_J|=1/2$ the values are $1/4$ and $7/4$, and the $\gamma_2$ term changes sign.

*Steps of one in $m_J$.* These come from $J_xJ_z+J_zJ_x$ and its partner with $J_y$. The element of $J_x$ is multiplied by the sum of the two $m_J$ values. That sum is $2$ between $3/2$ and $1/2$, $0$ between $1/2$ and $-1/2$, and $-2$ between $-1/2$ and $-3/2$. So two elements of opposite sign survive, and the middle one vanishes.

*Steps of two.* These come from $J_+^2$, whose two elements both equal $2\sqrt3$. Through $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ and $J_xJ_y+J_yJ_x=(J_+^2-J_-^2)/(2i)$ they give the same $R$ twice.

Together,

$$H=\begin{pmatrix}P+Q&-S&R&0\\-S^\dagger&P-Q&0&R\\R^\dagger&0&P-Q&S\\0&R^\dagger&S^\dagger&P+Q\end{pmatrix}$$

with

$$P=\frac{\hbar^2}{2m_0}\big(\gamma_1k^2+k_z\gamma_1k_z\big)+P_\varepsilon+V,\qquad Q=\frac{\hbar^2}{2m_0}\big(\gamma_2k^2-2k_z\gamma_2k_z\big)+Q_\varepsilon,$$

$$R=\frac{\hbar^2k^2}{2m_0}\sqrt3\,\big(-\gamma_2\cos2\varphi+i\gamma_3\sin2\varphi\big),\qquad S=\frac{\hbar^2}{2m_0}\sqrt3\,k\,e^{-i\varphi}\big(\gamma_3k_z+k_z\gamma_3\big).$$

The strain terms follow from the same diagonal values of $J_i^2$:

$$P_\varepsilon=-a_v(2\varepsilon_\parallel+\varepsilon_{zz}),\qquad Q_\varepsilon=-b\,(\varepsilon_\parallel-\varepsilon_{zz}).$$

Strain would enter $R$ through $\varepsilon_{xx}-\varepsilon_{yy}$ and $\varepsilon_{xy}$, and $S$ through $\varepsilon_{xz}$ and $\varepsilon_{yz}$. All of these vanish by premise 3. Biaxial strain therefore moves the diagonal and leaves $R$ and $S$ as they were.

## 3. Separating the phases

Write

$$R=\rho\,e^{i\theta},\qquad S=s\,e^{-i\varphi},$$

$$\rho=\frac{\hbar^2k^2}{2m_0}\sqrt3\,g,\qquad g=\sqrt{\gamma_2^2\cos^22\varphi+\gamma_3^2\sin^22\varphi},\qquad s=\frac{\hbar^2}{2m_0}\sqrt3\,k\,(\gamma_3k_z+k_z\gamma_3).$$

Here $\rho=|R|$ is a nonnegative function. The quantity $s$, by contrast, is a Hermitian operator that changes sign with $k_z$. For a bulk plane wave with $k_z\ge0$ it equals $|S|$; for $k_z<0$ it equals $-|S|$. Keeping this sign leaves $s$ a first-order differential operator, and the parity argument of Section 6 rests on it.

Now change the phases of the four basis states by

$$D=\mathrm{diag}\big(1,\;ie^{i\varphi},\;e^{-i\theta},\;ie^{i(\varphi-\theta)}\big).$$

Suppose for the moment that $\theta$ does not depend on $z$. Then $D$ commutes with $k_z$ and with every function of $z$, and each element of $H$ is simply multiplied by a number:

- element (1,2): $-s\,e^{-i\varphi}\cdot ie^{i\varphi}=-is$
- element (1,3): $\rho\,e^{i\theta}\cdot e^{-i\theta}=\rho$
- element (2,4): $(-ie^{-i\varphi})\,\rho\,e^{i\theta}\cdot ie^{i(\varphi-\theta)}=\rho$
- element (3,4): $e^{i\theta}\,s\,e^{-i\varphi}\cdot ie^{i(\varphi-\theta)}=is$

Hence

$$H'=D^\dagger HD=\begin{pmatrix}P+Q&-is&\rho&0\\is&P-Q&0&\rho\\\rho&0&P-Q&is\\0&\rho&-is&P+Q\end{pmatrix}.$$

## 4. The two blocks

States 1 and 4 of $H'$ share the diagonal element $P+Q$, and states 2 and 3 share $P-Q$. Form the sums and differences

$$u_1=\frac{|1\rangle+|4\rangle}{\sqrt2},\quad u_2=\frac{|2\rangle+|3\rangle}{\sqrt2},\quad v_2=\frac{|3\rangle-|2\rangle}{\sqrt2},\quad v_1=\frac{|1\rangle-|4\rangle}{\sqrt2}.$$

They are orthonormal. Because $H'_{14}=H'_{23}=0$ and the paired diagonal elements are equal, the elements between $u_1$ and $v_1$, and between $u_2$ and $v_2$, vanish. The remaining cross elements are

$$\langle u_1|H'|v_2\rangle=\tfrac12\big(H'_{13}-H'_{12}+H'_{43}-H'_{42}\big)=\tfrac12(\rho+is-is-\rho)=0,$$

$$\langle v_1|H'|u_2\rangle=\tfrac12\big(H'_{12}+H'_{13}-H'_{42}-H'_{43}\big)=\tfrac12(-is+\rho-\rho+is)=0.$$

So the $u$ pair does not couple to the $v$ pair. Within the pairs,

$$\langle u_1|H'|u_2\rangle=\tfrac12(-is+\rho+\rho-is)=\rho-is,$$

$$\langle v_2|H'|v_1\rangle=\tfrac12\big(H'_{31}-H'_{34}-H'_{21}+H'_{24}\big)=\tfrac12(\rho-is-is+\rho)=\rho-is.$$

In these sums the operators are added, never interchanged, so the result holds with $k_z$ as a derivative. Define

$$\bar R=\rho-is,\qquad \bar R^\dagger=\rho+is.$$

In the order $u_1,u_2,v_2,v_1$ the Hamiltonian is block diagonal:

$$U^\dagger HU=\begin{pmatrix}H_U&0\\0&H_L\end{pmatrix},\quad H_U=\begin{pmatrix}P+Q&\bar R\\\bar R^\dagger&P-Q\end{pmatrix},\quad H_L=\begin{pmatrix}P-Q&\bar R\\\bar R^\dagger&P+Q\end{pmatrix}.$$

The full transformation is

$$U=DW,\qquad W=\frac1{\sqrt2}\begin{pmatrix}1&0&0&1\\0&1&-1&0\\0&1&1&0\\1&0&0&-1\end{pmatrix}.$$

It contains the angles $\theta$ and $\varphi$ and no other property of the crystal or the well. This is the Broido–Sham form.

**Bulk check.** For plane waves in a uniform crystal all entries are numbers, and $\bar R\bar R^\dagger=\rho^2+s^2=|R|^2+|S|^2$. Each block then gives

$$E=P\pm\sqrt{Q^2+|R|^2+|S|^2},$$

so every bulk level appears once in $H_U$ and once in $H_L$.

In a well, $-is$ is a real operator, because $-ik_z=-d/dz$. Both blocks can therefore be solved with real envelopes.

## 5. When the phase matrix commutes with $k_z$

Section 3 assumed a constant $\theta$. Where $\theta$ varies with $z$, the product rule gives

$$e^{i\theta}\,k_z\,e^{-i\theta}=k_z-\frac{d\theta}{dz}.$$

In $D^\dagger HD$ the components 3 and 4 then carry $k_z-\theta'$, while components 1 and 2 keep $k_z$. The diagonal elements of states 1 and 4 are no longer equal. Half their difference appears as $\langle u_1|H'|v_1\rangle$ and couples the blocks. So this $U$ needs a constant $\theta$.

From the form of $R$,

$$\cos\theta=-\frac{\gamma_2\cos2\varphi}{g},\qquad\sin\theta=\frac{\gamma_3\sin2\varphi}{g}.$$

For fixed $\varphi$, the phase depends on the materials through the ratio $\gamma_3/\gamma_2$ alone. It is independent of $z$ in each of these cases:

- **Equal ratio.** If $\gamma_3/\gamma_2$ is the same in all layers, every in-plane direction is allowed.
- **k along [100] or an equivalent in-plane axis.** Here $\sin2\varphi=0$. Then $R$ is real, with a sign that does not depend on the positive value of $\gamma_2$.
- **k along [110] or an equivalent in-plane axis.** Here $\cos2\varphi=0$. Then $R$ is imaginary, again with a fixed sign.
- **Axial approximation.** Split $R$ by its angular dependence:

$$-\gamma_2\cos2\varphi+i\gamma_3\sin2\varphi=-\frac{\gamma_2+\gamma_3}2e^{-2i\varphi}+\frac{\gamma_3-\gamma_2}2e^{2i\varphi}.$$

Dropping the second term leaves $\theta=\pi-2\varphi$ for any $\gamma_2(z)$ and $\gamma_3(z)$. In $\bar R$ one then replaces $g$ by $(\gamma_2+\gamma_3)/2$.

At $k=0$ both $R$ and $S$ vanish, $H$ is already diagonal, and the angles may be chosen freely.

## 6. When the blocks are degenerate

Let $\Pi$ reflect the envelopes in the mid-plane, $\Pi f(z)=f(-z)$. Suppose that $V$, the $\gamma_i$ and the strain are all even in $z$. Reflection reverses one derivative and leaves two unchanged, so

$$\Pi P\Pi=P,\qquad\Pi Q\Pi=Q,\qquad\Pi\rho\Pi=\rho,\qquad\Pi s\Pi=-s,$$

and therefore $\Pi\bar R\,\Pi=\bar R^\dagger$.

Take an eigenfunction $(f_1,f_2)$ of $H_U$ with energy $E$:

$$(P+Q)f_1+\bar Rf_2=Ef_1,\qquad\bar R^\dagger f_1+(P-Q)f_2=Ef_2.$$

Apply $\Pi$ to both equations and write the second one first:

$$(P-Q)\,\Pi f_2+\bar R\,\Pi f_1=E\,\Pi f_2,\qquad\bar R^\dagger\,\Pi f_2+(P+Q)\,\Pi f_1=E\,\Pi f_1.$$

These say that $(\Pi f_2,\Pi f_1)$ is an eigenfunction of $H_L$ with the same energy. Since $\Pi^2=1$, the map can be reversed. The two blocks thus have the same spectrum at each $k$. If $V$ is not even, $\Pi$ no longer maps one block onto the other, and this argument for the degeneracy is lost. The example below shows a splitting.

## 7. A strained InGaAsP well, with numbers

Consider a model well of width $L=$ 8 nm with impenetrable walls, under an in-plane strain $\varepsilon_\parallel=$ −1 %. The band parameters are assumed values for the model: $\gamma_1=$ 8, $\gamma_2=$ 2.8, $\gamma_3=$ 3.4, $b=$ −2 eV and $C_{12}/C_{11}=$ 0.5. They are uniform in the well, so any in-plane direction is allowed. I take $k=$ 0.3 nm$^{-1}$ at $\varphi=$ 20° from [100].

**Strain.** The layer is free of stress along $z$, so $C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_\parallel=0$. With this,

$$Q_\varepsilon=-b\,\varepsilon_\parallel\Big(1+\frac{2C_{12}}{C_{11}}\Big),$$

which is −40.0 meV. Its negative sign puts the heavy-hole edge $P_\varepsilon+Q_\varepsilon$ below the light-hole edge $P_\varepsilon-Q_\varepsilon$ in hole energy. I count energies from that heavy-hole edge, which removes $a_v$ from the problem.

**Matrix form.** Expand both envelopes in the sine functions

$$\phi_n=\sqrt{2/L}\,\sin\big[n\pi(z/L+\tfrac12)\big],$$

which vanish at the walls $z=\pm L/2$. With the units

$$w=\frac{\hbar^2\pi^2}{2m_0L^2},\qquad\kappa=\frac{kL}\pi,$$

where $w$ is 5.88 meV, the elements of $P+Q$, $P-Q$ and $\bar R$ without a field are

$$A_{nm}=\big[(\gamma_1+\gamma_2)\kappa^2+(\gamma_1-2\gamma_2)n^2\big]\delta_{nm},$$

$$B_{nm}=\big[(\gamma_1-\gamma_2)\kappa^2+(\gamma_1+2\gamma_2)n^2-2Q_\varepsilon/w\big]\delta_{nm},$$

$$C_{nm}=\sqrt3\,g\,\kappa^2\delta_{nm}-\frac{2\sqrt3\,\gamma_3\kappa}\pi\,d_{nm}.$$

Here $d_{nm}=L\langle\phi_n|d/dz|\phi_m\rangle$ is

$$d_{nm}=2m\int_0^\pi\sin(nu)\cos(mu)\,du=\frac{4nm}{n^2-m^2}\quad(n+m\text{ odd}),$$

and zero otherwise.

To break the mirror symmetry, apply a field $F=$ 0.005 V/nm along $+z$. A hole of charge $+e$ then has $V=-eFz$. This adds $-(eFL/w)\,\zeta_{nm}$ to both diagonal blocks, where

$$\zeta_{nm}=\frac{\langle\phi_n|z|\phi_m\rangle}L=-\frac{8nm}{\pi^2(n^2-m^2)^2}\quad(n+m\text{ odd}),$$

and zero otherwise.

**Result.** At $k=0$ and without the field, the lowest level is $w(\gamma_1-2\gamma_2)=$ 14.1 meV. At the chosen $k$, with 32 sine functions per component, the lowest level of each block is:

| Field (V/nm) | $H_U$ (meV) | $H_L$ (meV) |
|---|---|---|
| 0 | 41.76 | 41.76 |
| 0.005 | 39.14 | 41.66 |

Halving the basis to 16 functions changes each entry by less than 0.05 meV. In that smaller basis I also diagonalised the original 4×4 Hamiltonian, with its complex $R$ and $S$ and the field on. Its two lowest levels are the lowest level of $H_U$ and the lowest level of $H_L$.

The symmetric well has equal block energies, as Section 6 requires. The field separates them by 2.5 meV in this model, while the blocks themselves stay uncoupled: a potential that depends on $z$ alone enters $P$, and leaves the phases of $R$ and $S$ untouched.